# Excess density and quasi-Fermi splitting: the assumption of equal excesses

## 1. Result and premises

Uniform semiconductor, steady state, quasi-Fermi splitting $qV\ge 0$. Premises:

- Both bands are non-degenerate, and injection leaves the gap and the effective densities of states unchanged. Then $np=n_i^2e^{v}$ with $v=qV/k_BT$.
- The material is locally neutral, and the dopant charge is fixed.
- **Equal excesses:** $\Delta n=\Delta p=\Delta$.

Equilibrium densities are $n_0,p_0$, with $n_0p_0=n_i^2$ and $S=n_0+p_0$. Inserting the premises gives

$$(n_0+\Delta)(p_0+\Delta)=n_i^2e^{v}.$$

The root that vanishes at $V=0$ is

$$\Delta=\sqrt{\frac{S^2}{4}+X^2}-\frac S2,\qquad X=n_i\sqrt{e^{v}-1}.$$

Limits:

- Low injection, $X\ll S/2$: $\Delta\to X^2/S=n_i^2(e^{v}-1)/S$.
- High injection, $X\gg S/2$: $\Delta\to X$, which tends to $n_ie^{v/2}$ for $v\gg1$.

The two limiting laws meet at $X=S$, hence at

$$qV_\times=k_BT\ln\!\left(1+\frac{S^2}{n_i^2}\right).$$

Let $N=n_0-p_0$ be the net positive charge density of all fixed centres in equilibrium, divided by $q$. Then $S=\sqrt{N^2+4n_i^2}$. For $N\gg n_i$, $S\to N$ and $qV_\times\to 2k_BT\ln(N/n_i)$. Near-intrinsic material needs the form with $S$.

## 2. Where the assumption enters

Neutrality alone does not give $\Delta n=\Delta p$. It does so if no other charge changes with injection.

Add traps of density $N_t$ with one level and electron occupancy $f$ (equilibrium value $f_0$). Each captured electron lowers the trap charge by $q$, for donor-like and acceptor-like traps alike. Subtracting equilibrium neutrality from neutrality under injection leaves

$$\Delta p-\Delta n=M,\qquad M=N_t(f-f_0).$$

Equal excesses therefore mean $M=0$. This premise is now dropped; the others stay.

## 3. Occupancy under injection

Let $c_n,c_p$ be the capture coefficients. Let $n_1,p_1$ be the equilibrium band densities for which $f=1/2$, so $n_1p_1=n_i^2$. Emission coefficients keep their equilibrium values. In steady state, net electron capture equals net hole capture:

$$c_n[n(1-f)-n_1f]=c_p[pf-p_1(1-f)].$$

Solving for $f$:

$$f=\frac{c_nn+c_pp_1}{c_n(n+n_1)+c_p(p+p_1)},\qquad f_0=\frac{n_0}{n_0+n_1}.$$

To first order in $N_t$, the densities inside $M$ may be taken at zeroth order, $n=n_0+\Delta$ and $p=p_0+\Delta$. With $n_0(1-f_0)=n_1f_0$ and $p_1(1-f_0)=p_0f_0$, the terms without $\Delta$ cancel in the numerator of $f-f_0$:

$$M=N_t\,\frac{[c_n(1-f_0)-c_pf_0]\,\Delta}{c_n(n_0+n_1+\Delta)+c_p(p_0+p_1+\Delta)}.$$

## 4. First correction

Write $\Delta n=\Delta+\delta_n$ and $\Delta p=\Delta+\delta_p$. The splitting is held fixed, so the product $np$ is fixed. To first order:

$$(p_0+\Delta)\,\delta_n+(n_0+\Delta)\,\delta_p=0,\qquad \delta_p-\delta_n=M.$$

Hence

$$\boxed{\;\delta_n=-M\,\frac{n_0+\Delta}{S+2\Delta},\qquad \delta_p=+M\,\frac{p_0+\Delta}{S+2\Delta}\;}$$

**Sign.** If $c_n(1-f_0)>c_pf_0$, the traps gain electrons: $\Delta n$ falls below $\Delta$ and $\Delta p$ rises above it. The reverse inequality reverses both signs.

**Zero.** If $c_nn_1=c_pn_0$, the bracket in $M$ vanishes. Then $f=f_0$ and $\Delta n=\Delta p=\Delta$ satisfy neutrality and the steady state together, for any $N_t$.

**Low injection.** The relative correction tends to a constant:

$$\frac{\delta_n}{\Delta}\to-\frac{N_tn_0}{S}\,\frac{c_n(1-f_0)-c_pf_0}{c_n(n_0+n_1)+c_p(p_0+p_1)}.$$

**High injection.** The trapped charge saturates, so the relative correction falls as $1/\Delta$:

$$\delta_n\to-\frac{N_t}{2}\left(\frac{c_n}{c_n+c_p}-f_0\right).$$

**Between the limits, for $n_0\ge p_0$.** The factor $(n_0+\Delta)/(S+2\Delta)$ has derivative $(p_0-n_0)/(S+2\Delta)^2\le0$, and $|M|/\Delta$ falls with $\Delta$. The low-injection constant is thus the upper bound of $|\delta_n|/\Delta$.

## 5. Size in a model of near-intrinsic Ge

Inputs at 300 K:

- Gap 0.66 eV (compiled value, listed by Dahvyd Wing 2021).
- Assumed effective densities of states: $N_c=$ 10¹⁹ cm$^{-3}$, $N_v=$ 5 × 10¹⁸ cm$^{-3}$.
- Assumed net fixed charge: $N=$ 10¹³ cm$^{-3}$.
- Assumed traps: $N_t=$ 5 × 10¹² cm$^{-3}$, $n_1=p_1=n_i$, $c_n/c_p=$ 10.

All results below belong to this model.

From $n_i=\sqrt{N_cN_v}\,e^{-E_g/2k_BT}$ and $n_0=N/2+\sqrt{N^2/4+n_i^2}$:

- $n_i=$ 2.02 × 10¹³ cm$^{-3}$
- $n_0=$ 2.58 × 10¹³ cm$^{-3}$, $p_0=$ 1.58 × 10¹³ cm$^{-3}$
- $f_0=$ 0.561
- $qV_\times=$ 42.8 meV

Here $N<n_i$, so $2k_BT\ln(N/n_i)$ would be negative and cannot mark the crossover.

The last column solves neutrality, the steady state and $np=n_i^2e^{v}$ together, without expansion in $N_t$.

| $qV$ (meV) | $\Delta$ (cm$^{-3}$) | $\delta_p/\Delta$ (%) | $\delta_n/\Delta$ (%) | $(\Delta n-\Delta)/\Delta$, unexpanded (%) |
|---|---|---|---|---|
| 5 | 2.00 × 10¹² | 1.44 | −2.25 | −2.19 |
| 50 | 3.26 × 10¹³ | 1.02 | −1.22 | −1.21 |
| 200 | 9.47 × 10¹⁴ | 0.0873 | −0.0882 | −0.0881 |

The largest difference between the first-order and the unexpanded electron correction in the table is 2.8 % of the unexpanded one.

- **Upper bound.** The low-injection constant is $\delta_n/\Delta=$ −2.39 %. Since $n_0>p_0$, no splitting $V>0$ gives a larger first-order relative correction to $\Delta n$.
- **Saturation.** At high injection $\delta_n$ tends to −8.70 × 10¹¹ cm$^{-3}$, while $\Delta$ keeps growing.
- **Scaling.** The first correction is linear in $N_t$ at fixed $N$. Its low-injection magnitude for electrons reaches 1 % at $N_t=$ 2.09 × 10¹² cm$^{-3}$.

In this model, the assumption of equal excesses thus costs most, relative to $\Delta$, in the electron density at low injection.